# Exchange and spin length from one Raman band and one magnon energy

**Lecturer:** Here are two readings made up for this exercise and rounded as data are. They imitate measurements on KNiF$_3$ at low temperature.

| Quantity | Value (cm$^{-1}$) | Standard error (cm$^{-1}$) |
|---|---|---|
| One-magnon energy $E$ at $\mathbf k=(\pi/2,\pi/2,\pi/2)$ | 431 | 3 |
| Mean position $C$ of the two-magnon Raman band | 750 | 4 |

Wavevectors are in units of the inverse spacing of neighbouring magnetic ions. Energies are quoted as wavenumbers, and $\hbar=1$. The mean position is $C=\int\omega I\,d\omega/\int I\,d\omega$ over the band, with $\omega$ the Raman shift. The two errors are independent.

For the crystal I assume a model: spins of length $S$ on a simple cubic lattice, with $z$ = 6 nearest neighbours and
$$H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j ,\qquad J>0,$$
each bond counted once. The temperature is zero and the reference state is the two-sublattice Néel state. Find $J$ and $S$.

**Student:** Light creates two magnons. Linear spin-wave theory gives $E=zSJ$ at that wavevector, so the band sits at $2zSJ$. Done.

**Lecturer:** Then $C$ should equal $2E$. Does it?

**Student:** $2E$ is 862 cm$^{-1}$, and the band is at 750. The difference has an error $\sqrt{4\sigma_E^2+\sigma_C^2}$, which is 7.2 cm$^{-1}$. So no, by 15.5 standard errors.

**Lecturer:** There is a second objection. Both of your formulas contain only the product $SJ$. Even perfect data would not have separated $S$ from $J$.

## What the light does

**Student:** Then I need to know which pairs are created.

**Lecturer:** For photons away from resonance with charge excitations, take the Fleury–Loudon operator, up to a constant factor:
$$R=\sum_{\langle ij\rangle}(\mathbf e_i\cdot\mathbf d)(\mathbf e_s\cdot\mathbf d)\,\mathbf S_i\cdot\mathbf S_j .$$
Here $\mathbf e_i$ and $\mathbf e_s$ are the incident and scattered polarisations, taken real, and $\mathbf d$ is the unit vector along the bond.

**Student:** That looks like $H$ with weights. Doesn't it commute with $H$?

**Lecturer:** One part does. Bonds along cubic axis $n$ have weight $w_n=e_{i,n}e_{s,n}$. Split each weight into the average of the three and a remainder. The average is $\mathbf e_i\cdot\mathbf e_s/3$, and it multiplies the sum over all bonds, which is $H/J$. This is the fully symmetric, $A_{1g}$, part. It commutes with $H$, so it cannot connect two states of different energy and gives no Raman shift. The remainder, whose weights add to zero, belongs to $E_g$.

**Student:** So I should choose polarisations that leave the remainder alone.

**Lecturer:** Yes, and our band was recorded that way: $\mathbf e_i=(1,1,0)/\sqrt2$ and $\mathbf e_s=(1,-1,0)/\sqrt2$. The weights are $\tfrac12,-\tfrac12,0$.

## Counting broken bonds

**Student:** I still don't see why two magnons should cost less than twice one magnon.

**Lecturer:** Act with $S_i^-S_j^+$ on a bond of the Néel state, where $S_i^z=S$ and $S_j^z=-S$. Count the $S^zS^z$ energy.

**Student:** Each of the two spins has $z-1$ other neighbours. On each of those bonds the energy goes from $-JS^2$ to $-JS(S-1)$, which costs $JS$. That makes $2(z-1)JS$. The bond between them goes from $-JS^2$ to $-J(S-1)^2$, which costs $J(2S-1)$.

**Lecturer:** Add them.

**Student:**
$$2(z-1)JS+J(2S-1)=J(2zS-1).$$
So the shared bond saves one $J$ compared with $2zSJ$. And now $J$ appears without $S$! With $C=2E-J$ I get $J=2E-C$, which is 112 cm$^{-1}$, and $1/S=zJ/E$ is 1.56.

**Lecturer:** Which spin is that?

**Student:** $S$ comes out as 0.641. That isn't a multiple of one half. Perhaps the errors allow one half, or one?

**Lecturer:** We'll test that shortly. First, which premise did the counting use?

**Student:** That each flipped spin stays where it is.

**Lecturer:** In magnon language, that every magnon has the same energy $E$. We should let the magnons move.

## Letting the magnons move

**Lecturer:** Write spin deviations as bosons, $a$ on the up sublattice and $b$ on the down sublattice. To quadratic order, with $c_n=\cos k_n$ and $\gamma_{\mathbf k}=(c_1+c_2+c_3)/3$,
$$[a_{\mathbf k},H]=zSJ(a_{\mathbf k}+\gamma_{\mathbf k}b^\dagger_{-\mathbf k}),\qquad
[b^\dagger_{-\mathbf k},H]=-zSJ(b^\dagger_{-\mathbf k}+\gamma_{\mathbf k}a_{\mathbf k}).$$
The eigenfrequencies of this pair of equations are $\pm E_{\mathbf k}$, with
$$E_{\mathbf k}=zSJ\sqrt{1-\gamma_{\mathbf k}^2}.$$
At the wavevector of the first reading $\gamma_{\mathbf k}=0$, so $E=zSJ$ stands.

**Student:** And the saved $J$?

**Lecturer:** It comes from the product of deviations in $S_i^zS_j^z=(S-a_i^\dagger a_i)(-S+b_j^\dagger b_j)$, namely $-J\,a_i^\dagger a_i\,b_j^\dagger b_j$. Two deviations on neighbouring sites attract with strength $J$. The transverse terms of a bond change the number of bosons by two, so they do not act within the space of one $a$ and one $b$.

**Student:** But a magnon mixes $a$ with $b^\dagger$.

**Lecturer:** It does where $\gamma_{\mathbf k}\neq0$. Here is the approximation that defines our pair model: the pair energies are $2E_{\mathbf k}$, while the attraction and the light's pair operator keep for every $\mathbf k$ the form they have at $\gamma_{\mathbf k}=0$.

With our polarisations the light then creates, up to normalisation,
$$|\varphi\rangle=\tfrac12\big(|{+1}\rangle+|{-1}\rangle-|{+2}\rangle-|{-2}\rangle\big),$$
where $|{\pm n}\rangle$ is the state of zero total momentum with the $b$ deviation one step along $\pm$ axis $n$ from the $a$ deviation. Its amplitude on the magnon pair $(\mathbf k,-\mathbf k)$ is proportional to $g_{\mathbf k}=c_1-c_2$. Denote the average over $\mathbf k$ by $\langle\dots\rangle$. Then $\langle g^2\rangle=1$.

**Student:** There are six neighbour states. Won't the attraction in the others matter?

**Lecturer:** Symmetry keeps them out. $|\varphi\rangle$ is even under reflection of each axis and odd under exchange of axes 1 and 2. The other five combinations are either odd under a reflection or even under the exchange. So for our band the pair Hamiltonian is $h=h_0-J|\varphi\rangle\langle\varphi|$, with $h_0$ the energies $2E_{\mathbf k}$. Define
$$G(\omega)=\langle\varphi|(\omega-h_0)^{-1}|\varphi\rangle=\Big\langle\frac{g^2}{\omega-2E_{\mathbf k}}\Big\rangle,\qquad \chi(\omega)=\langle\varphi|(\omega-h)^{-1}|\varphi\rangle .$$
Expanding in the attraction gives the ladder $\chi=G-JG^2+J^2G^3-\dots$, or in closed form $\chi=G-JG\chi$. Hence
$$I(\omega)\propto-\operatorname{Im}\frac{G}{1+JG},$$
with $\omega$ taken just above the real axis.

**Student:** Does that contain my broken-bond count?

**Lecturer:** Set all $E_{\mathbf k}=E$. Then $G=1/(\omega-2E)$ and $\chi=1/(\omega-2E+J)$. That is one sharp line at $2E-J=J(2zS-1)$.

**Student:** Fine. But with moving magnons the line becomes a band, and I'd have to compute its whole shape.

**Lecturer:** Not for its mean position. $I(\omega)$ weights each eigenstate of $h$ by its overlap squared with $|\varphi\rangle$. The mean is therefore an expectation value:
$$C=\langle\varphi|h|\varphi\rangle=2mE-J,\qquad m=\Big\langle g^2\sqrt{1-\gamma^2}\Big\rangle .$$
That's why I gave you the mean and not the maximum. For the sharp line the two coincide.

**Student:** And $m$ is a pure number?

**Lecturer:** Yes, it contains neither $S$ nor $J$. Since $g^2$ and $\gamma^2$ don't change when $\mathbf k$ shifts by $(\pi,\pi,\pi)$, you may average over the cube $0<k_n<\pi$. With the Bessel functions $B_0$ and $B_1$ of the first kind,
$$\sqrt{1-\gamma^2}=\int_0^\infty\frac{B_1(t)}t\cos(\gamma t)\,dt .$$
Put $t=3s$. The averages over the three $k_n$ then factorise, with $\langle\cos(s\,c_n)\rangle=B_0(s)$, $\langle c_n\sin(s\,c_n)\rangle=B_1(s)$ and $\langle c_n^2\cos(s\,c_n)\rangle=B_0(s)-B_1(s)/s$, which leaves a single integral:
$$m=2\int_0^\infty\frac{B_1(3s)}s\,B_0(s)\Big[B_0(s)^2+B_1(s)^2-\frac{B_0(s)B_1(s)}s\Big]ds .$$
Numerical integration gives $m$ = 0.9557. As a check by hand, $\langle g^2\gamma^2\rangle=\tfrac1{12}$ and $\sqrt{1-\gamma^2}\le1-\gamma^2/2$, so $m$ must lie below $\tfrac{23}{24}$.

## Inverting the two readings

**Student:** Then the inversion is
$$J=2mE-C,\qquad \frac1S=\frac{zJ}{E}=z\Big(2m-\frac CE\Big).$$
$J$ is 73.8 cm$^{-1}$ and $1/S$ is 1.03. A few per cent in $m$ moved $J$ from 112 to that?

**Lecturer:** $J$ is the small difference of two large numbers, 824 and 750 cm$^{-1}$. The same subtraction amplifies the data errors. Differentiate.

**Student:** For independent errors,
$$\sigma_J^2=4m^2\sigma_E^2+\sigma_C^2,\qquad
\sigma_{1/S}=\frac zE\sqrt{\sigma_C^2+\Big(\frac CE\Big)^2\sigma_E^2}.$$
The first is exact because $J$ is linear in the data, and the second is first order. I get $\sigma_J$ = 7.0 cm$^{-1}$ and $\sigma_{1/S}$ = 0.09. The readings were each good to better than one per cent, and $J$ is uncertain by 9 per cent. That's a poor return.

**Lecturer:** You haven't used the fact that $2S$ is a whole number. For a trial spin, put $A_S=2m-1/(zS)$. The model says $C=A_SE$. So measure the mismatch in units of its own error:
$$t_S=\frac{C-A_SE}{\sqrt{\sigma_C^2+A_S^2\sigma_E^2}} .$$
Do it also with $m=1$, which is your broken-bond count.

**Student:**

| Trial $S$ | $t_S$, immobile magnons ($m=1$) | $t_S$, moving magnons |
|---|---|---|
| 1/2 | 4.9 | 11.3 |
| 1 | -5.9 | -0.3 |
| 3/2 | -9.2 | -3.9 |
| 2 | -10.9 | -5.6 |

With immobile magnons every spin in the table misses by more than four errors. With moving magnons $S=1$ fits and the others miss by more than three. But I stopped at $S=2$. Could a larger spin come back into agreement?

**Lecturer:** Differentiate $t_S$ with respect to $A_S$:
$$\frac{dt_S}{dA_S}=-\frac{E\sigma_C^2+A_SC\sigma_E^2}{(\sigma_C^2+A_S^2\sigma_E^2)^{3/2}}<0 .$$
$A_S$ grows with $S$, so $t_S$ keeps falling. It is already negative at $S=3/2$, and larger spins fit worse.

## The exchange constant, once the spin is fixed

**Student:** So $S=1$. Then I don't need the difference any more. Each reading gives $J$ by itself:
$$J_E=\frac Ez,\qquad J_C=\frac C\kappa,\qquad \kappa=2zm-1 .$$
That's 71.8 ± 0.5 and 71.6 ± 0.4 cm$^{-1}$.

**Lecturer:** Combine them by least squares, minimising
$$\Big(\frac{E-zJ}{\sigma_E}\Big)^2+\Big(\frac{C-\kappa J}{\sigma_C}\Big)^2 .$$

**Student:** Setting the derivative to zero gives
$$J=\sigma^2\Big(\frac{zE}{\sigma_E^2}+\frac{\kappa C}{\sigma_C^2}\Big),\qquad
\frac1{\sigma^2}=\frac{z^2}{\sigma_E^2}+\frac{\kappa^2}{\sigma_C^2},$$
and $\sigma$ is the standard error of $J$, because $J$ is linear in two independent readings. So $J$ = 71.7 ± 0.3 cm$^{-1}$. The error has shrunk by a factor of 23!

**Lecturer:** The gain comes from the whole-number condition on $2S$. It replaced a subtraction by two divisions.

**Student:** I don't trust the band mean, though. Suppose a badly subtracted background pushed it up by 5 cm$^{-1}$.

**Lecturer:** Carry the shift $\delta C$ through both routes. With $S$ free, $\delta J=-\delta C$, so $J$ drops by the full 5 cm$^{-1}$. With $S$ fixed,
$$\delta J=\frac{\kappa\sigma^2}{\sigma_C^2}\,\delta C ,$$
which is 0.30 cm$^{-1}$, and upward.

**Student:** Opposite signs. And if the wavenumber scales of both instruments were wrong by the same factor?

**Lecturer:** Then $C/E$ is unchanged, and so is $1/S$. Both routes return $J$ multiplied by that factor.

**Student:** So my answer is $S=1$ and $J$ = 71.7 ± 0.3 cm$^{-1}$, or 8.89 meV.

**Lecturer:** State what it rests on: nearest-neighbour exchange on the cubic lattice, linear spin-wave energies, and the attraction and pair operator in their $\gamma_{\mathbf k}=0$ form. The quoted error carries the scatter of the two readings through that model.